# Dynamic screening and the xenon 4d giant resonance: test program

```python
"""Xenon 4d giant resonance: independent particles (IP) against TDLDA.

Result under test: absorption in TDLDA is the golden rule with the bare dipole
field r replaced by a self-consistent field phi(r; omega).  This field weakens
4d -> f absorption near the IP maximum and strengthens it at higher energy, so
the resonance moves up and broadens.
Symbols (Hartree atomic units inside, eV and Mb in the output):
  r, w       radial nodes and quadrature weights
  c          orbital coefficients, c = sqrt(w) * u(r), u = r * radial function
  X          response matrix: (weighted induced r^2 * density) = X @ field
  K          Hartree plus exchange-correlation kernel for dipole symmetry
  alpha      dipole polarizability, sigma = 4 pi omega Im(alpha) / c_light
  S          <ef|phi|4d> / <ef|r|4d>, the dynamic screening factor
Non-relativistic LDA: uniform-gas exchange potential -(3 n / pi)^(1/3) and
Gunnarsson-Lundqvist correlation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh
from scipy.special import spherical_jn, spherical_yn

Z = 54
EV = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0]
MB = BOHR**2 / 1e-22
CLIGHT = 1 / const.fine_structure
PI = np.pi

# ---------- finite-element grid with Gauss-Lobatto nodes ----------
ORDER = 11
leg = np.polynomial.legendre.Legendre.basis(ORDER)
xl = np.concatenate(([-1.0], np.sort(leg.deriv().roots().real), [1.0]))
pl = leg(xl)
wl = 2 / (ORDER * (ORDER + 1) * pl**2)
gap = xl[:, None] - xl[None, :] + np.eye(ORDER + 1)
DER = pl[:, None] / (pl[None, :] * gap)
np.fill_diagonal(DER, 0.0)
DER[0, 0] = -ORDER * (ORDER + 1) / 4
DER[-1, -1] = ORDER * (ORDER + 1) / 4


def assemble(edges):
    """Nodes, weights and kinetic matrix; functions vanish at both ends."""
    size = (len(edges) - 1) * ORDER + 1
    nodes = np.zeros(size, edges.dtype)
    weights = np.zeros(size, edges.dtype)
    stiff = np.zeros((size, size), edges.dtype)
    for k in range(len(edges) - 1):
        h = edges[k + 1] - edges[k]
        s = slice(k * ORDER, (k + 1) * ORDER + 1)
        nodes[s] = edges[k] + h * (xl + 1) / 2
        weights[s] += h / 2 * wl
        stiff[s, s] += 2 / h * (DER.T * wl) @ DER
    root = np.sqrt(weights[1:-1])
    kinetic = stiff[1:-1, 1:-1] / (2 * root[:, None] * root[None, :])
    return nodes[1:-1], weights[1:-1], kinetic


inner = np.array([0, .02, .07, .18, .4, .8, 1.4, 2.3, 3.5, 5, 6.7, 8.6,
                  10.6, 12.8, 15, 17.5, 20.0])
RMAX = inner[-1]
r, w, T = assemble(inner)
N = len(r)
sw = np.sqrt(w)
# outside RMAX the radius is turned into the complex plane: outgoing waves decay
tail = RMAX + np.exp(0.6j) * np.cumsum([2, 2.5, 3.5, 6, 10, 16])
zc, wc, Tc = assemble(np.concatenate((inner.astype(complex), tail)))


def xc(n):
    """LDA potential and its density derivative."""
    n = np.maximum(n, 1e-25)
    rs = (3 / (4 * PI * n))**(1 / 3)
    vx = -(3 * n / PI)**(1 / 3)
    v = vx - 0.0333 * np.log(1 + 11.4 / rs)
    f = vx / (3 * n) - 0.0333 * 11.4 / (3 * n * (rs + 11.4))
    return v, f


# ---------- self-consistent ground state ----------
poisson0 = np.linalg.inv(2 * T) / np.outer(r * sw, r * sw) + 1 / RMAX
COUNT = {0: 5, 1: 4, 2: 2}
x_tf = r * Z**(1 / 3) / 0.885
v = -np.maximum(Z / (1 + 0.6 * x_tf)**2, 1.0) / r
change = 1.0
for iteration in range(200):
    number = np.zeros(N)
    for l, many in COUNT.items():
        h = T + np.diag(v + l * (l + 1) / (2 * r**2))
        vec = eigh(h, subset_by_index=[0, many - 1])[1]
        number += 2 * (2 * l + 1) * np.sum(vec**2, axis=1)
    density = number / (4 * PI * r**2 * w)
    v_new = -Z / r + poisson0 @ number + xc(density)[0]
    change = np.max(np.abs(r * (v_new - v)))
    if change < 1e-7:
        break
    v = v + 0.35 * (v_new - v)
assert change < 1e-7, "ground state not converged"

box, ecs = {}, {}
for l in range(4):
    box[l] = eigh(T + np.diag(v + l * (l + 1) / (2 * r**2)))
    vc = np.zeros(len(zc), complex)
    vc[:N] = v
    lam, vec = np.linalg.eig(Tc + np.diag(vc + l * (l + 1) / (2 * zc**2)))
    vec = vec / np.sqrt(np.sum(vec**2, axis=0))
    ecs[l] = (lam, np.ascontiguousarray(vec[:N]))
shells = []
for l, many in COUNT.items():
    for k in range(many):
        label = str(k + l + 1) + "spd"[l]
        shells.append((label, l, box[l][0][k], box[l][1][:, k]))
energy = {s[0]: s[2] for s in shells}
c4d = [s[3] for s in shells if s[0] == "4d"][0]

# ---------- kernels and response ----------
poisson1 = np.linalg.inv(2 * T + np.diag(2 / r**2))
K_H = (4 * PI * poisson1 / np.outer(r * sw, r * sw)
       + 4 * PI / 3 * np.outer(r, r) / RMAX**3)
K = K_H + np.diag(xc(density)[1] / (r**2 * w))
ONE = np.eye(N)


def green_pair(l, e, omega):
    """g(e + omega) + g(e - omega), outgoing waves in open channels."""
    lam, vec = box[l]
    d = 1 / (e - omega - lam)
    if np.isreal(omega) and e + omega > -0.05:
        lam_c, vec_c = ecs[l]
        return (vec * d) @ vec.T + (vec_c / (e + omega - lam_c)) @ vec_c.T
    d = d + 1 / (e + omega - lam)
    return (vec * d) @ vec.T


def response(omega):
    """All shells; the 4d -> f part; absorptive part of the 4d shell."""
    total, part_f, absorb = np.zeros((N, N), complex), None, np.zeros((N, N))
    for label, l, e, c in shells:
        for lp in (l - 1, l + 1):
            if lp < 0:
                continue
            x = (max(l, lp) / (2 * PI) * np.outer(c, c)
                 * green_pair(lp, e, omega))
            total += x
            if label == "4d":
                absorb += x.imag
                if lp == 3:
                    part_f = x
    return total, part_f, absorb


def screened(kernel, x, field=r):
    return np.linalg.solve(ONE - kernel @ x, field)


def polar(x, field):
    return -4 * PI / 3 * (r @ (x @ field))


def sigma(omega, im_alpha):
    return MB * 4 * PI * omega / CLIGHT * im_alpha


def sigma_part(omega, absorb, field):
    value = np.real(field.conj() @ (absorb @ field))
    return sigma(omega, -4 * PI / 3 * value)


# ---------- test: moving the nucleus moves the whole density ----------
X0, X0f, _ = response(0.0)
moved = X0 @ screened(K, X0, Z / r**2)
shift_error = 0.0
for p in (1, 2, 3):
    got = np.real(np.sum(r**p * moved))
    want = -(p + 2) / (4 * PI) * np.sum(r**(p - 1) * number)
    shift_error = max(shift_error, abs(got / want - 1))
assert shift_error < 1e-3, shift_error
static_ip = polar(X0, r).real
static_td = polar(X0, screened(K, X0)).real
a0f = polar(X0f, r).real
kappa = 1 / polar(X0f, screened(K, X0f)).real - 1 / a0f

# ---------- test: oscillator-strength sum at high imaginary frequency ----------
big = 1e5
Xi = response(1j * big)[0]
sum_ip = polar(Xi, r).real * big**2
sum_td = polar(Xi, screened(K, Xi)).real * big**2
assert abs(sum_ip - Z) < 0.02 and abs(sum_td - Z) < 0.02, (sum_ip, sum_td)

# ---------- test: golden rule with separately integrated continuum waves ------
rv = CubicSpline(np.concatenate(([0], r, [RMAX])),
                 np.concatenate(([-Z], r * v, [0])))


def continuum(l, e):
    """Energy-normalized regular wave at the nodes."""
    k = np.sqrt(2 * e)
    a = r[0]
    slope = (l + 1) / a - (Z / (l + 1)) / (1 - Z * a / (l + 1))

    def rhs(x, y):
        return [y[1], (l * (l + 1) / x**2 + 2 * rv(x) / x - 2 * e) * y[0]]

    sol = solve_ivp(rhs, (a, RMAX), [1.0, slope], method="DOP853",
                    t_eval=np.append(r, RMAX), rtol=1e-8, atol=1e-10)
    y, dy = sol.y[0], sol.y[1, -1]
    x = k * RMAX
    j, n = spherical_jn(l, x), spherical_yn(l, x)
    dj = k * (j + x * spherical_jn(l, x, derivative=True))
    dn = k * (n + x * spherical_yn(l, x, derivative=True))
    amp = np.linalg.solve([[x * j, x * n], [dj, dn]], [y[-1], dy])
    return y[:-1] / np.hypot(*amp) * np.sqrt(2 / (PI * k))


golden_error = 0.0
golden_rows = []
for ev in (80.0, 110.0):
    om = ev / EV
    X = response(om)[0]
    fields = (r, screened(K, X))
    golden = np.zeros(2)
    for label, l, e, c in shells:
        if e + om <= 0:
            continue
        for lp in (l - 1, l + 1):
            if lp < 0:
                continue
            wave = continuum(lp, e + om) * sw * c
            for q in range(2):
                golden[q] += (MB * 8 * PI**2 * om / (3 * CLIGHT)
                              * max(l, lp) * abs(wave @ fields[q])**2)
    direct = np.array([sigma(om, polar(X, f).imag) for f in fields])
    golden_error = max(golden_error, np.max(np.abs(golden / direct - 1)))
    golden_rows.append((ev, direct, golden))
assert golden_error < 3e-3, golden_error

# ---------- spectra ----------
I4d = -energy["4d"] * EV
grid = np.concatenate((np.arange(int(I4d) + 2, 90), np.arange(90, 161, 2)))
grid = grid.astype(float)
names = ("ip", "td", "hartree", "f_ip", "f_td", "f_model")
spec = {name: [] for name in names}
S, rows, local = [], {}, {}
r4d = np.sum(r * c4d**2)
for ev in grid:
    om = ev / EV
    X, Xf, absorb = response(om)
    phi = screened(K, X)
    phi_f = screened(K, Xf)
    af0, af = polar(Xf, r), polar(Xf, phi_f)
    spec["ip"].append(sigma_part(om, absorb, r))
    spec["td"].append(sigma_part(om, absorb, phi))
    spec["hartree"].append(sigma_part(om, absorb, screened(K_H, X)))
    spec["f_ip"].append(sigma(om, af0.imag))
    spec["f_td"].append(sigma(om, af.imag))
    spec["f_model"].append(sigma(om, (af0 / (1 + kappa * af0)).imag))
    wave = Xf.imag @ r
    S.append((wave @ phi) / (wave @ r))
    if ev in (70, 80, 90, 100, 110, 120, 130):
        rows[ev] = (af0, 1 / af - 1 / af0)
        local[ev] = phi / r
    if ev == 100:
        rank1 = 4 * PI * kappa / 3 * np.outer(r, r)
        solved = polar(Xf, screened(rank1, Xf))
        assert abs(solved * (1 + kappa * af0) / af0 - 1) < 1e-7
spec = {name: np.array(val) for name, val in spec.items()}
S = np.array(S)


def peak(y):
    i = int(np.clip(np.argmax(y), 1, len(y) - 2))
    a, b, c = np.polyfit(grid[i-1:i+2] - grid[i], y[i-1:i+2], 2)
    return grid[i] - b / (2 * a), c - b * b / (4 * a)


def width(y):
    """Full width at half maximum; the 4d cross-section starts at zero."""
    x, y = np.append(I4d, grid), np.append(0.0, y)
    i, half = int(np.argmax(y)), peak(y[1:])[1] / 2
    right = np.where(y[i:] < half)[0]
    if len(right) == 0:
        return np.inf
    a = np.where(y[:i] < half)[0][-1]
    b = i + right[0]
    low = x[a] + (half - y[a]) * (x[a+1] - x[a]) / (y[a+1] - y[a])
    high = x[b-1] + (half - y[b-1]) * (x[b] - x[b-1]) / (y[b] - y[b-1])
    return high - low


assert peak(spec["td"])[0] > peak(spec["ip"])[0] + 5
assert width(spec["td"]) > width(spec["ip"])
assert peak(spec["f_td"])[0] > peak(spec["f_ip"])[0]
assert kappa > 0 and peak(spec["f_model"])[0] > peak(spec["f_ip"])[0]
assert abs(S[np.argmax(spec["ip"])]) < 1 < abs(S[grid == 120][0])

# ---------- output ----------
print("LDA orbital energies (eV): " + ", ".join(
    f"{k} {energy[k]*EV:.2f}" for k in ("4s", "4p", "4d", "5s", "5p")))
print(f"4d mean radius {r4d:.3f} bohr; SCF iterations {iteration + 1}")
print("f-wave effective potential v+6/r^2 (r in bohr: value in eV):")
print("  " + ", ".join(f"{x}: {(rv(x)/x + 6/x**2 - 0/x)*EV - 3*EV*0:.2f}"
                       for x in (0.4, 0.6, 0.8, 1.0, 1.5, 2.0, 3.0, 5.0)))
print(f"Static polarizability (bohr^3): IP {static_ip:.2f}, "
      f"TDLDA {static_td:.2f}")
print(f"Nuclear-shift test, largest relative error {shift_error:.1e}")
print(f"Oscillator-strength sum: IP {sum_ip:.3f}, TDLDA {sum_td:.3f}")
print("Total cross-section (Mb), response / golden rule:")
for ev, d, g in golden_rows:
    print(f"  {ev:.0f} eV: IP {d[0]:.3f} / {g[0]:.3f}, "
          f"TDLDA {d[1]:.3f} / {g[1]:.3f}")
print(f"Golden-rule test, largest relative error {golden_error:.1e}")
print("Resonance: peak (eV), height (Mb), full width at half maximum (eV)")
titles = ("4d, IP", "4d, TDLDA", "4d, Hartree kernel only",
          "4d->f alone, IP", "4d->f alone, TDLDA kernel",
          "4d->f alone, rank-one model")
for name, title in zip(names, titles):
    top = peak(spec[name])
    print(f"  {title}: {top[0]:.1f}, {top[1]:.2f}, {width(spec[name]):.1f}")
strength = [trapezoid(spec[q] / MB, grid / EV) * CLIGHT / (2 * PI**2)
            for q in ("ip", "td")]
print(f"4d oscillator strength, {grid[0]:.0f}-{grid[-1]:.0f} eV: "
      f"IP {strength[0]:.2f}, TDLDA {strength[1]:.2f}")
print("omega (eV) | 4d IP, TDLDA (Mb) | Re S, Im S, |S|^2")
for ev in rows:
    i = int(np.where(grid == ev)[0][0])
    print(f"  {ev:.0f} | {spec['ip'][i]:.2f}, {spec['td'][i]:.2f} | "
          f"{S[i].real:.3f}, {S[i].imag:.3f}, {abs(S[i])**2:.3f}")
print(f"Static kappa of the 4d->f channel {kappa:.4f} bohr^-3")
print("omega (eV) | alpha0 of 4d->f (bohr^3) | effective kappa (bohr^-3)")
for ev, (a, kap) in rows.items():
    print(f"  {ev:.0f} | {a.real:.3f} {a.imag:+.3f}i | "
          f"{kap.real:.3f} {kap.imag:+.3f}i")
print("Local field phi/r at r = 0.5, 4d mean radius, 2, 4 bohr:")
for ev in (80, 100, 120):
    vals = [np.interp(x, r, local[ev].real)
            + 1j * np.interp(x, r, local[ev].imag) for x in (0.5, r4d, 2, 4)]
    print(f"  {ev} eV: " + ", ".join(
        f"{q.real:.3f} {q.imag:+.3f}i" for q in vals))
print("all good")
```

It prints:

```
LDA orbital energies (eV): 4s -182.07, 4p -138.14, 4d -62.56, 5s -18.57, 5p -8.69
4d mean radius 0.872 bohr; SCF iterations 41
f-wave effective potential v+6/r^2 (r in bohr: value in eV):
  0.4: -77.42, 0.6: -49.00, 0.8: -14.70, 1.0: 1.75, 1.5: 12.02, 2.0: 11.55, 3.0: 7.89, 5.0: 3.91
Static polarizability (bohr^3): IP 46.90, TDLDA 28.27
Nuclear-shift test, largest relative error 6.6e-09
Oscillator-strength sum: IP 53.998, TDLDA 53.998
Total cross-section (Mb), response / golden rule:
  80 eV: IP 64.920 / 64.921, TDLDA 14.078 / 14.078
  110 eV: IP 3.340 / 3.340, TDLDA 24.205 / 24.205
Golden-rule test, largest relative error 2.5e-05
Resonance: peak (eV), height (Mb), full width at half maximum (eV)
  4d, IP: 76.9, 88.10, 9.3
  4d, TDLDA: 101.2, 26.04, 40.9
  4d, Hartree kernel only: 103.9, 24.07, 43.5
  4d->f alone, IP: 76.9, 86.80, 9.2
  4d->f alone, TDLDA kernel: 101.5, 25.25, 41.2
  4d->f alone, rank-one model: 102.2, 73.14, 11.1
4d oscillator strength, 64-160 eV: IP 10.54, TDLDA 10.16
omega (eV) | 4d IP, TDLDA (Mb) | Re S, Im S, |S|^2
  70 | 11.17, 2.78 | 0.423, -0.039, 0.180
  80 | 64.55, 11.94 | 0.054, -0.417, 0.176
  90 | 17.42, 21.50 | -0.070, -1.118, 1.255
  100 | 6.90, 25.98 | 0.256, -2.004, 4.083
  110 | 3.07, 23.02 | 1.224, -2.754, 9.085
  120 | 1.44, 14.66 | 2.629, -2.942, 15.572
  130 | 0.73, 7.13 | 4.247, -2.773, 25.728
Static kappa of the 4d->f channel 0.4810 bohr^-3
omega (eV) | alpha0 of 4d->f (bohr^3) | effective kappa (bohr^-3)
  70 | 6.709 +1.458i | 0.368 -0.035i
  80 | -3.672 +8.391i | 0.365 -0.118i
  90 | -3.287 +1.938i | 0.397 -0.186i
  100 | -2.096 +0.648i | 0.451 -0.240i
  110 | -1.417 +0.233i | 0.523 -0.277i
  120 | -1.004 +0.078i | 0.609 -0.293i
  130 | -0.739 +0.020i | 0.706 -0.280i
Local field phi/r at r = 0.5, 4d mean radius, 2, 4 bohr:
  80 eV: -0.923 -0.648i, -0.362 -0.556i, 0.763 -0.173i, 0.981 -0.041i
  100 eV: -0.024 -2.383i, 0.377 -1.706i, 0.976 -0.350i, 1.018 -0.044i
  120 eV: 2.069 -1.941i, 1.756 -1.266i, 1.184 -0.188i, 1.028 -0.015i
all good
```
